# Interface recombination at a CdS/Cu₂ZnSnS₄-type junction: limits and scaling

## Premises and groups

**Student:** An ideality factor and an activation energy look like two fit parameters. What ties them together?

**Lecturer:** The position of the bands at the interface. Let CdS be the n side and the absorber the p side, with $V>0$ for forward bias. Doping is uniform, ionised and nondegenerate, both layers are thicker than their depletion regions, and minority charge is left out of Poisson's equation. Quasi-Fermi levels are flat up to the interface. Let $v_n,v_p\ge 0$ be the voltages still dropped in the two layers, so that

$$\psi\equiv q(V_{bi}-V)=q(v_n+v_p),\qquad n=N_De^{-qv_n/kT},\qquad p=N_Ae^{-qv_p/kT}.$$

Here $n$ is the electron density on the CdS side of the interface and $p$ the hole density on the absorber side. Traps at the interface capture both. With trap emission terms omitted from the denominator, the Shockley-Read-Hall rate gives

$$J=\frac{q\,(1-e^{-qV/kT})}{1/(S_pp)+1/(S_nn)} .$$

An electron-rich interface means $S_nn\gg S_pp$. For $qV\gg kT$ this leaves

$$J=qS_pp=qS_pN_v\,e^{-\phi_p(V)/kT},\qquad \phi_p=kT\ln\frac{N_v}{N_A}+qv_p .$$

**Student:** There are too many parameters for a scaling law: two dopings, two permittivities, temperature and bias.

**Lecturer:** Count them. The density $p$ depends on $N_A$, $N_D$, $\varepsilon_p/q^2$, $\varepsilon_n/q^2$, $kT$ and $\psi$. That makes seven quantities built from two units, energy and length, hence five dimensionless groups. Poisson's equation reduces them further. Integrating it once in each layer gives the square of the displacement as $2q\varepsilon N f(v)$, where

$$f(v)=v-\frac{kT}{q}\left(1-e^{-qv/kT}\right).$$

Without interface charge the displacement is continuous, so

$$f(v_n)=r\,f(v_p),\qquad r=\frac{\varepsilon_pN_A}{\varepsilon_nN_D}.$$

Three groups survive: $p/N_A$ is a function of $\psi/kT$ and $r$.

## The unpinned interface

**Student:** Where does the ideality factor come from?

**Lecturer:** Take both drops large compared with $kT/q$. To leading order $f(v)=v$, which is the depletion approximation. Then $v_n=rv_p$ and $qv_p=\psi/A$, with

$$A=1+\frac{\varepsilon_pN_A}{\varepsilon_nN_D},\qquad J=qS_pN_A\,e^{-\psi/(AkT)} .$$

The hole barrier receives a fraction $1/A$ of the applied voltage.

**Student:** And the activation energy? I see $V_{bi}$, not a gap.

**Lecturer:** Define $E_a$ as the conduction-band edge of CdS minus the valence-band edge of the absorber, both at the interface. Then $np=N_cN_v\,e^{(qV-E_a)/kT}$, with $N_c$ for CdS and $N_v$ for the absorber. At flat band $n=N_D$ and $p=N_A$, so

$$qV_{bi}=E_a-kT\ln\frac{N_cN_v}{N_AN_D}.$$

Inserting this gives $J=J_0e^{qV/(AkT)}$ with

$$J_0=J_{00}\,e^{-E_a/(AkT)},\qquad J_{00}=qS_pN_A\left(\frac{N_cN_v}{N_AN_D}\right)^{1/A}.$$

An Arrhenius plot of $\ln J_0$ therefore contains $E_a/A$, apart from the temperature dependence of $J_{00}$.

**Student:** Is $E_a$ the smallest gap at the interface?

**Lecturer:** It is when the conduction band of CdS lies below that of the absorber and the valence band of the absorber lies above that of CdS. Then $E_a=\min(E_c)-\max(E_v)$. I take that case.

## Numbers for the setting

**Student:** Put numbers in.

**Lecturer:** For wurtzite CdS, compiled values are a band gap of 2.482 eV (listed by Abedi 2022) and a static dielectric constant of 8.42 (listed by Rakita 2019). The rest is an assumed model absorber and interface:

| Assumed parameter | Value |
|---|---|
| valence-band offset | 1.2 eV |
| absorber gap | 1.5 eV |
| absorber dielectric constant | 7 |
| $N_A$ | 5 × 10¹⁶ cm⁻³ |
| $N_D$ | 10¹⁷ cm⁻³ |
| $N_c$ at the working temperature | 2 × 10¹⁸ cm⁻³ |
| $N_v$ at the working temperature | 10¹⁹ cm⁻³ |
| $S_p=S_n$ | 10⁵ cm/s |
| photocurrent density $J_L$ | 20 mA/cm² |

The interface gap is $E_a=$ 1.282 eV, which is below the assumed absorber gap. At 300 K the model has $r=$ 0.416, $A=$ 1.42, $qV_{bi}=$ 1.07 eV and $J_0=$ 1.72 × 10⁻¹⁰ A/cm².

At open circuit, with a photocurrent independent of bias, $J=J_L$. This fixes $p=J_L/(qS_p)$, and therefore

$$y_p\equiv\frac{qv_p}{kT}=\ln\frac{qS_pN_A}{J_L},\qquad qV_{oc}=qV_{bi}-AkT\,y_p=E_a-AkT\ln\frac{J_{00}}{J_L}.$$

The model gives $V_{oc}=$ 0.680 V. There $S_nn/(S_pp)=$ 978, so the interface is electron-rich.

**Student:** Surely doping the absorber harder raises $V_{bi}$ and hence $V_{oc}$?

**Lecturer:** It raises $V_{bi}$, but it also moves voltage into the CdS. Differentiate:

$$\frac{\partial(qV_{oc})}{\partial\ln N_A}=-r\,kT(1+y_p),\qquad \frac{\partial(qV_{oc})}{\partial\ln N_D}=kT(1+r\,y_p).$$

The slopes are −125 meV and 140 meV per unit of natural logarithm. In this unpinned model, more acceptors lower $V_{oc}$ and more donors raise it.

## Small and large bias

**Student:** Near zero bias, is the conductance $qJ_0/(AkT)$?

**Lecturer:** No, because the reverse process matters there. With $u=qV/kT$,

$$J=J_0e^{u/A}(1-e^{-u})=J_0\left[u+\left(\frac1A-\frac12\right)u^2+\dots\right].$$

The conductance per area is $qJ_0/kT$, without $A$. At large $u$ the exponential law returns with relative correction $-e^{-u}$. The crossover is at $u\approx1$, or 25.9 mV. The quadratic term vanishes at $A=2$.

## Small and large doping ratio

**Student:** For heavily doped CdS, then, the correction to $A=1$ is linear in $r$?

**Lecturer:** Check the premise. Small $r$ makes $v_n$ small, and the depletion approximation needs $qv_n\gg kT$. Return to $f$, with $y_n=qv_n/kT$ and $y_p\gg1$:

$$y_n-1+e^{-y_n}=s,\qquad s=r(y_p-1).$$

Differentiating gives the local ideality factor:

$$A=1+\frac{dy_n}{dy_p}=1+\frac{r}{1-e^{-y_n}} .$$

- For $s\gg1$, $y_n=1+s$ and $A=1+r$. At open circuit the window drop exceeds $rv_p$ by $(1-r)kT/q$, so $V_{oc}$ falls by that amount.
- For $s\ll1$, $y_n=\sqrt{2s}$ and $A=1+r/\sqrt{2s}$. The correction to $A=1$ then scales as $\sqrt r$ at fixed $y_p$.

The crossover lies at $s\approx1$. The model has $s=$ 3.99 at open circuit. Since $y_p$ is fixed there by $J_L$, $s$ scales as $1/N_D$ and reaches 1 at $N_D=$ 3.99 × 10¹⁷ cm⁻³. Solving the full balance gives $V_{oc}=$ 0.665 V, compared with 0.680 V from the depletion formula.

**Student:** And at large $r$, can $A$ be 5?

**Lecturer:** The electron-rich formula says so, but its premise gives way at large $\psi/kT$. In the depletion approximation

$$\frac{S_nn}{S_pp}=\frac{S_nN_D}{S_pN_A}\exp\left[\frac{1-r}{1+r}\,\frac{\psi}{kT}\right].$$

For $r>1$ and large $\psi/kT$, electrons become the scarce carrier. Then $J\propto n$ and the ideality factor is $1+1/r$. Both branches meet at 2 when $r=1$, so in the limit of large $\psi/kT$, at fixed $r$ and $S_nN_D/(S_pN_A)$, the ideality factor does not exceed 2. The two capture rates are equal at

$$\psi_c=kT\,\frac{r+1}{r-1}\ln\frac{S_nN_D}{S_pN_A},$$

provided this is positive. With the assumed permittivity and donor density, $r=1$ corresponds to $N_A=$ 1.20 × 10¹⁷ cm⁻³.

## Pinning

**Student:** Interface states could hold the Fermi level in place. Does the result survive?

**Lecturer:** Let states of density $D$ per area and energy, constant in energy, follow the electron quasi-Fermi level of CdS. Let them be net neutral at the bias considered. Raising $v_n$ empties states and adds positive charge. In the depletion approximation, small changes obey

$$C_p\,dv_p=(C_n+q^2D)\,dv_n,\qquad C_n=\sqrt{\frac{q\varepsilon_nN_D}{2v_n}},\qquad \frac{C_p}{C_n}=r .$$

Here $C_p$ and $C_n$ are the depletion capacitances per area. Therefore

$$A=1+\frac{r}{1+D/D^*},\qquad D^*=\frac{C_n}{q^2}.$$

For $D\ll D^*$ this is $1+r(1-D/D^*)$; for $D\gg D^*$ it is $1+rD^*/D$. At the open-circuit window drop of the depletion model, $D^*=$ 1.43 × 10¹² cm⁻² eV⁻¹. An assumed $D$ of 10¹³ cm⁻² eV⁻¹ gives $A=$ 1.05.

**Student:** So in the pinned limit the interface gap disappears from the activation energy?

**Lecturer:** Yes. The electron barrier is fixed, so all of $V$ lowers the hole barrier: $\phi_p(V)=\phi_{p0}-qV$. With $\phi_{p0}$ the equilibrium barrier and $qV\gg kT$,

$$A=1,\qquad J_0=qS_pN_v\,e^{-\phi_{p0}/kT},\qquad E_a^{\rm pin}=\phi_{p0}.$$

I assume $\phi_{p0}=$ 1.1 eV for a pinned version of the model. At open circuit its ratio $S_nn/(S_pp)$ is 1400, so the electron-rich premise holds there too.

## Temperature

**Student:** Then I plot $qV_{oc}$ against $T$, draw a straight line to zero and read off the activation energy?

**Lecturer:** The formula tends to it, but a tangent misses it. Hold $E_a$, $\phi_{p0}$, $S_p$, $J_L$ and the dopings constant, and let $N_c,N_v\propto T^{3/2}$. Then $J_{00}\propto T^{3/A}$ when unpinned and $T^{3/2}$ when pinned. Since $T\ln T\to0$, the formulas extrapolate to $qV_{oc}\to E_a$ and $\phi_{p0}$. The tangent at finite $T$ has the intercept

$$qV_{oc}-T\frac{d(qV_{oc})}{dT}=\begin{cases}E_a+3kT&\text{unpinned}\\ \phi_{p0}+\tfrac32kT&\text{pinned.}\end{cases}$$

The factor $A$ cancels from the unpinned offset. The tail shift $-(1-r)kT$ is linear in $T$, so it changes the slope and leaves the intercept alone.

| Model at 300 K | Unpinned | Pinned |
|---|---|---|
| ideality factor | 1.42 | 1 |
| activation energy (eV) | 1.282 | 1.100 |
| $V_{oc}$, depletion formula (V) | 0.680 | 0.689 |
| tangent intercept (eV) | 1.360 | 1.139 |

**Student:** Why not measure at very low temperature and remove the offset?

**Lecturer:** The nondegenerate premise sets a floor. It requires $N_c\gg N_D$, while $N_c$ falls to $N_D$ at

$$T_d=T\left(\frac{N_D}{N_c(T)}\right)^{2/3},$$

which is 40.7 K here. The limit $T\to0$ is thus an extrapolation of the formula from temperatures well above $T_d$. Within these premises the intercept, corrected for its offset, identifies the interface gap if the interface is unpinned and the equilibrium hole barrier if it is pinned.